# Screened acoustic-phonon momentum relaxation in a degenerate two-dimensional electron gas

## One phonon mode and a drifting gas

Take one phonon of wavevector $\mathbf Q=(\mathbf q,q_z)$ and frequency $\omega=vQ$, and a two-dimensional electron gas that drifts slowly with velocity $\mathbf u$. The electrons have mass $m$ and energies $\varepsilon_k=\hbar^2k^2/2m$, and the phonon occupation $N=1/(e^{\hbar\omega/kT}-1)$ stays in equilibrium. The in-plane momentum $\hbar\mathbf q$ is conserved in a collision; $q_z$ is not, because the layer breaks translation symmetry along $z$.

Describe the drift by $f_k=f_0(\varepsilon_k-\hbar\mathbf k\cdot\mathbf u)$. Absorption takes $\mathbf k$ to $\mathbf k'=\mathbf k+\mathbf q$ with weight $Nf(1-f')$, and emission is the reverse with weight $(N+1)f'(1-f)$. With $\varepsilon'-\varepsilon=\hbar\omega$, the Fermi function gives

$$f'(1-f)=f(1-f')\,e^{-(\hbar\omega-\hbar\mathbf q\cdot\mathbf u)/kT}.$$

Since $(N+1)e^{-\hbar\omega/kT}=N$, absorption minus emission is

$$Nf(1-f')\left[1-e^{\hbar\mathbf q\cdot\mathbf u/kT}\right]\simeq-\frac{\hbar\mathbf q\cdot\mathbf u}{kT}\,N(N+1)(f-f').$$

The last step uses the equilibrium identity $f(1-f')=(N+1)(f-f')$. Emission along the drift exceeds absorption, so the gas loses momentum.

For a degenerate gas and $q$ well below twice the Fermi wavevector $k_F$, the number of available pairs hardly depends on $T$, so this mode's drag varies as $N(N+1)/T$. When $kT\ll\hbar\omega$ it is exponentially small. When $kT\gg\hbar\omega$, $N(N+1)\simeq(kT/\hbar\omega)^2$ and the drag is proportional to $T$. A power law at low temperature must therefore come from the sum over modes.

## All modes

Let $A$ be the layer area, $g$ the total spin and valley degeneracy, and $M$ the matrix element including screening. Define

$$S(q,\omega)=\frac gA\sum_{\mathbf k}(f_k-f_{k+q})\,\delta(\varepsilon_{k+q}-\varepsilon_k-\hbar\omega).$$

Each event transfers $\hbar\mathbf q$, and the golden rule supplies $2\pi|M|^2/\hbar$. The displaced gas has momentum density $nm\mathbf u$, so its force per area defines $\tau$ through $\mathbf F=-nm\mathbf u/\tau$. Averaging over in-plane directions replaces $q_iq_j$ by $q^2\delta_{ij}/2$:

$$\frac{nm}{\tau}=\frac{\pi\hbar}{kT}\sum_{\mathbf Q}q^2|M|^2N(N+1)S(q,\omega).$$

Absorption and emission are both included here.

To find $S$, integrate over energy first: $\int[f(\varepsilon)-f(\varepsilon+\hbar\omega)]d\varepsilon=\hbar\omega$. The other factors are taken at the Fermi level. If $\alpha$ is the angle between $\mathbf k$ and $\mathbf q$, energy conservation requires $\cos\alpha=\omega/(v_Fq)-q/2k_F$. Its two roots contribute $2m/(\hbar^2k_Fq|\sin\alpha|)$, hence

$$S=\frac{g\hbar\omega m^2}{2\pi^2\hbar^4k_Fq|\sin\alpha|}.$$

For $v\ll v_F$ and $q\ll2k_F$, $|\sin\alpha|\simeq1$ except for phonons nearly normal to the layer, which are treated below.

Write the bare coupling as $V|C|^2=\hbar G/(2\rho vQ)$, with $V$ the crystal volume and $\rho$ its mass density. Static screening divides the amplitude by $\epsilon(q)$, and finite thickness multiplies its square by a form factor that tends to one at long wavelength. With $n=gk_F^2/4\pi$ and $\sum_{\mathbf Q}\to(V/4\pi^2)\int q\,dq\,dq_z$, the prefactor is

$$\frac{4\pi}{gmk_F^2}\,\frac{\pi\hbar}{kT}\,\frac1{4\pi^2}\,\frac{\hbar}{2\rho vQ}\,\frac{g\hbar vQm^2}{2\pi^2\hbar^4k_Fq}=\frac{m}{4\pi^2\rho\hbar k_F^3kT}\,\frac1q.$$

The $1/q$ cancels the $q$ of the area element, leaving

$$\frac1\tau=\frac{m}{4\pi^2\rho\hbar k_F^3kT}\int_0^\infty dq\int_{-\infty}^{\infty}dq_z\,\frac{q^2G}{\epsilon^2}N(N+1).\qquad(1)$$

Now take a deformation potential $D\,\nabla\cdot\mathbf u_{\rm ph}$. The displacement amplitude squared is $\hbar/(2\rho V\omega)$ and the divergence supplies $Q^2$, so $G=D^2Q^2$ for longitudinal waves. Set $q=Q\sin\theta$, $q_z=Q\cos\theta$ and $dq\,dq_z=Q\,dQ\,d\theta$. Without screening the integrand is $D^2Q^5\sin^2\theta\,N(N+1)$. With $x=\hbar vQ/kT$, integration by parts gives

$$\int_0^\infty x^pN(N+1)dx=p\int_0^\infty x^{p-1}N\,dx=p!\,\zeta(p).\qquad(2)$$

The radial integral varies as $T^6$, and the prefactor $1/T$ makes the unscreened rate $T^5$.

The opposite limit follows from the full integral with the layer form factor and the $q\le2k_F$ cutoff restored. If $kT$ greatly exceeds $\hbar v$ times both $2k_F$ and the inverse thickness, then $N(N+1)\propto T^2$ and the rate is proportional to $T$, screened or not, as long as the gas stays degenerate. For the layer treated below this window, roughly 12 K to 120 K, is narrow, and at 15 to 30 K the screened deformation-potential power is still about 1.2.

## Static screening

In first-order perturbation theory a static potential energy $\phi$ changes the gas density by $-\Pi\phi$, where $\Pi=(g/A)\,{\rm P}\sum_{\mathbf k}(f_k-f_{k+q})/(\varepsilon_{k+q}-\varepsilon_k)$. The two terms contribute equally, as the substitution $\mathbf k\to-\mathbf k-\mathbf q$ in the second shows. With $x$ along $\mathbf q$, integrating over $k_y$ at zero temperature leaves

$$\Pi(q)=\frac{gm}{\pi^2\hbar^2q}\,{\rm P}\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-k_x^2}}{k_x+q/2}\,dk_x.$$

Put $k_x=k_F\cos\beta$ and $c=q/2k_F<1$. The integral becomes

$$k_F\,{\rm P}\!\int_0^\pi\left[\frac{1-c^2}{\cos\beta+c}-(\cos\beta-c)\right]d\beta=\pi k_Fc=\frac{\pi q}{2}.$$

The first term vanishes: with $t=\tan(\beta/2)$ it is proportional to ${\rm P}\int_0^\infty dt/(a^2-t^2)$, where $a^2=(1+c)/(1-c)$, and the map $t\to a^2/t$ reverses its sign. Thus $\Pi=gm/(2\pi\hbar^2)$ for all $q<2k_F$ at zero temperature.

In a thin layer the Coulomb interaction is $e^2/(2\epsilon_0\kappa q)$. The mean-field potential obeys $\phi=\phi_{\rm ext}-e^2\Pi\phi/(2\epsilon_0\kappa q)$, so

$$\epsilon(q)=1+\frac{q_s}{q},\qquad q_s=\frac{gme^2}{4\pi\epsilon_0\kappa\hbar^2}.$$

For $q\ll q_s$, $1/\epsilon^2\to q^2/q_s^2$. Thermal phonons have $q\propto T$, so screening adds two powers of temperature. The deformation-potential integrand becomes $D^2Q^7\sin^4\theta\,N(N+1)/q_s^2$. Since $\int_0^\pi\sin^4\theta\,d\theta=3\pi/8$,

$$\boxed{\frac1{\tau_{\rm DP}}=\frac{mD^2}{4\pi^2\rho\hbar k_F^3q_s^2kT}\,\frac{3\pi}{8}\,7!\,\zeta(7)\left(\frac{kT}{\hbar v_l}\right)^8\propto T^7.}$$

This assumes that all occupied valleys feel the same phonon potential. If two equal valleys feel opposite potentials, their density changes cancel and no screening field arises. That component keeps the $T^5$ law, a condition to check in multivalley Si and Ge layers.

## Piezoelectric coupling

Take a zinc-blende crystal with the layer normal along $[001]$. A shear strain produces the polarization $P_x=e_{14}(\partial_yu_z+\partial_zu_y)$ and its cyclic partners. For a plane wave with direction $\mathbf n=\mathbf Q/Q$, Gauss's law $\kappa\epsilon_0Q^2\phi+i\mathbf Q\cdot\mathbf P=0$ gives

$$\phi=2h_{14}(n_yn_zu_x+n_zn_xu_y+n_xn_yu_z),\qquad h_{14}=\frac{e_{14}}{\kappa\epsilon_0}.$$

No factor of $Q$ remains, so $G=(eh_{14})^2A$, where $A$ depends on direction. The deformation potential is proportional to $i\mathbf Q\cdot\mathbf u_{\rm ph}$ and differs in phase by a quarter period. Screening divides both amplitudes by the same $\epsilon$, so the two squared couplings add.

Let $\mathbf p=2(n_yn_z,n_zn_x,n_xn_y)$, $s=\sin\theta$ and $c=\cos\theta$. For longitudinal waves $(\mathbf p\cdot\mathbf n)^2=36n_x^2n_y^2n_z^2$. The in-plane average of $\cos^2\varphi\sin^2\varphi$ is $1/8$, so $A_l=\tfrac92s^4c^2$. Subtracting this from the average of $p^2$ gives the sum over both transverse waves:

$$A_t=4s^2c^2+\tfrac12s^4-\tfrac92s^4c^2=4s^2c^4+\tfrac12s^6.$$

The last equality follows on multiplying the first two terms by $s^2+c^2=1$.

In the strongly screened limit the integrand of (1) in polar form is $(eh_{14})^2Q^5s^4A\,N(N+1)/q_s^2$. The angular integrals are

$$\int_0^\pi s^4A_l\,d\theta=\frac92\,\frac{7\pi}{256}=\frac{63\pi}{512},\qquad
\int_0^\pi s^4A_t\,d\theta=\frac{12\pi}{256}+\frac{63\pi}{512}=\frac{87\pi}{512}.$$

Therefore

$$\boxed{\frac1{\tau_{\rm PE}}=\frac{m(eh_{14})^2}{4\pi^2\rho\hbar k_F^3q_s^2kT}\,5!\,\zeta(5)\left[\frac{63\pi}{512}\left(\frac{kT}{\hbar v_l}\right)^6+\frac{87\pi}{512}\left(\frac{kT}{\hbar v_t}\right)^6\right]\propto T^5.}$$

Removing $q^2/q_s^2$ leaves $Q^3$ in the radial integrand and a $T^3$ rate.

As a test, the golden-rule force on a displaced distribution was summed directly, without linearizing in $\mathbf u$, for the GaAs-like parameters below. Between 2 and 4 mK the powers were 7.001 and 5.001 with screening, and 5.000 and 3.000 without it. At 2 mK the rate of each branch agreed with its limiting formula within 1.5%.

## Is a rigid displacement justified?

Electrons at different energies could drift differently. Consider this first with the coupling averaged over in-plane directions. Let $y=(\varepsilon-E_F)/kT$ and write the deviation as $f_0(1-f_0)\cos\vartheta_k\,\phi(y)$, where $\vartheta_k$ is the angle from the field. A collision on the Fermi circle has scattering-angle cosine $1-q^2/2k_F^2$, so the collision term has the form

$$\int dy'K(y,y')\left\{W_0[\phi(y)-\phi(y')]+W_m\phi(y')\right\}.$$

The kernel $K$ is symmetric. The first part exchanges energy within the thermal shell, and the second removes momentum. Their ratio contains $q^2/2k_F^2$, hence the small parameter $\eta=(kT/\hbar vk_F)^2/2$. The first part vanishes for constant $\phi$, so $\phi$ is constant up to corrections of order $\eta$. Integrating over $y$ cancels the first part by symmetry and leaves the displaced-distribution rate.

The energy-resolved equation was solved in the strongly screened limit. Reducing $\eta$ from $10^{-4}$ to $10^{-5}$ reduced the error tenfold, within 10%. At 0.1 K this energy dependence makes the displaced distribution overestimate the phonon-only rate by about 0.5% for the deformation potential and 0.6% for transverse piezoelectric scattering.

The piezoelectric coupling also depends on the in-plane direction of $\mathbf q$. Small-angle scattering is then diffusion around the Fermi circle with a coefficient $B(\vartheta)$ that varies with angle. A displaced distribution gives the rate $\langle2B\sin^2\vartheta\rangle$, while the steady state under phonons alone gives $1/\langle2\sin^2\vartheta/B\rangle$, which is smaller. For isotropic sound speeds the difference is about 0.5% of the total piezoelectric rate. It does not vanish with $\eta$, but it leaves the power of $T$ unchanged.

If energy-independent impurity scattering at rate $R_i$ dominates, it also makes $\phi$ constant. To first order in the phonon collision operator $C$, $\phi\propto1/R_i-C1/R_i^2$, where $C1$ is $C$ acting on a constant. Averaging and inverting gives $R_i+\langle C1\rangle$, so the same phonon rate is added.

## Frequency dependence of the screening

Let $s_\omega=\omega/(v_Fq)=v/(v_F\sin\theta)$. At long wavelength the static response is multiplied by

$$\left\langle\frac{\cos\varphi}{\cos\varphi-s_\omega-i0}\right\rangle=1+\frac{is_\omega}{\sqrt{1-s_\omega^2}},\qquad s_\omega<1.$$

The principal part vanishes as in the static integral, and the two poles give the imaginary part. The squared modulus is $1/(1-s_\omega^2)$. Strong screening therefore multiplies the rate by $1-s_\omega^2$, while $S$ gains $1/\sqrt{1-s_\omega^2}$; the net factor is $\sqrt{1-s_\omega^2}$. Steeper phonons, with $s_\omega>1$, excite no pairs in this limit. For the example, the deformation-potential rate falls by 0.03% and the transverse piezoelectric rate by 0.01%. Static screening suffices because $v\ll v_F$.

## A GaAs-like layer

Take $n=3\times10^{11}$ cm$^{-2}$, $m=0.067m_e$, $D=7$ eV, $h_{14}=1.4\times10^9$ V/m, $v_l=5.2$ km/s and $v_t=3.0$ km/s. The mass density is $\rho=5.3$ g/cm$^3$. With $g=2$ and $\kappa=12.9$, $k_F=0.137$ nm$^{-1}$ and $q_s=0.196$ nm$^{-1}$. The electron density profile is $b^3z^2e^{-bz}/2$, with mean distance $3/b=10$ nm from the interface.

At 0.1 K the limiting laws give

$$\frac1{\tau_{\rm DP}}\simeq2.44\times10^6(0.1)^7=0.244\ {\rm s^{-1}},$$
$$\frac1{\tau_{\rm PE}}\simeq4.76\times10^7(0.1)^5=476\ {\rm s^{-1}}.$$

Full static screening, finite thickness and the $2k_F$ cutoff change these to 0.249 and 484 s$^{-1}$. The total gives $\tau=2.07$ ms and a phonon-limited mobility $e\tau/m=5.4\times10^{13}$ cm$^2$/Vs. At this temperature screening reduces the deformation-potential rate to 0.5% of its unscreened value and the piezoelectric rate to 0.6%.

Within mean-field screening, the first correction to the limit comes from two competing effects. Thickness multiplies $q_s/q$ by $H\simeq1-q\langle|z-z'|\rangle$, and this density has $\langle|z-z'|\rangle=15/(8b)$. Thus

$$\frac1{\epsilon^2}\simeq\frac{q^2}{q_s^2}\left[1+\left(\frac{15}{4b}-\frac2{q_s}\right)q\right].$$

Thickness weakens screening and raises the rate; the 1 in $\epsilon$ lowers it. For the deformation potential at 0.1 K the rate-weighted mean is $\langle q\rangle=0.0182$ nm$^{-1}$, so the correction is $(12.5-10.2)\,{\rm nm}\times0.0182\,{\rm nm}^{-1}\simeq4\%$. The full integral gives 2%, so higher terms already matter.

In this mean-field model both full rates stay within about 2% of their limits up to 0.2 K. Exchange between the electrons, which the model omits, weakens the screening; simple static estimates that include the layer thickness raise the rates by 4 to 9% at 0.1 K, depending on the approximation, and thin-layer forms by up to about 19%. The mean-field closeness to the limits is partly an accident of the chosen thickness: for the deformation potential at 0.1 K, thickness alone would raise the limiting rate by about 25%, and the 1 in $\epsilon$ alone would lower it by about 16%. At 1 K the local powers have fallen to 6.28 and 3.74, and at 4 K to 2.09 and 1.44. These values use the zero-temperature static response near $2k_F$. A finite-temperature, frequency-dependent response changes the 1 K powers by 0.01 or less, moves the 4 K powers to about 2.11 and 1.45, and raises the 4 K rates by 1 to 1.5%. The Bloch–Grüneisen temperatures $2\hbar vk_F/k$ are 10.9 K for longitudinal and 6.3 K for transverse waves, so being below them is not sufficient. The limiting deformation-potential law has $\langle q\rangle\simeq7.2\,kT/\hbar v_l$, which at 1 K is already 0.18 nm$^{-1}$, close to $q_s$ and above $k_F$.

These inputs are rough values for a GaAs/AlGaAs heterojunction, and $D$ is uncertain. The phonons are those of a bulk crystal, with a typical wavelength of about 0.25 to 0.3 µm at 0.1 K. If the free surface is no farther from the layer than this, reflected waves can change the coupling, and the rates given here need not hold. Real GaAs is elastically anisotropic. With rough cubic constants the limiting deformation-potential rate is multiplied by about 2.7 and the piezoelectric rate by 0.68; these factors also contain the change in average sound speeds. Of the 2.7, the quasi-longitudinal wave supplies only about 1.1; the rest comes from the slower quasi-transverse waves, which carry some dilation in a cubic crystal and are favoured by the factor $v^{-8}$. The constants used, $C_{11},C_{12},C_{44}=119,54,59$ GPa, are room-temperature values; slightly stiffer low-temperature ones (122, 57, 60 GPa, with $\rho=5.34$ g/cm$^3$) give about 2.5 and 0.67. Applied at 0.1 K, the factor 0.68 lowers the piezoelectric rate to about 330 s$^{-1}$. Both factors assume a displaced distribution; with each coupling acting alone and no impurities, the dependence on in-plane direction lowers the limiting rates by about a further 10% and 3%, respectively. The powers survive because the speeds and couplings change with direction, not with the magnitude of $Q$. In a simple two-band estimate, nonparabolicity raises the mass at the Fermi level by a fraction of about $2(E_F+E_z)/E_g$, where $E_z=\hbar^2b^2/8m\simeq13$ meV is the kinetic energy of confinement. This is roughly 3% for a gap $E_g$ near 1.5 eV.

Impurities matter more for a measurement. A rough impurity mobility of $10^7$ cm$^2$/Vs means a rate of $2.6\times10^9$ s$^{-1}$. A temperature-dependent part of relative size $kT/E_F$ would be about $2\times10^6$ s$^{-1}$ at 0.1 K, thousands of times the phonon rate. On the same estimate the two are comparable near 1 K, where the limiting powers no longer hold. A total resistance in such a layer therefore need not display either law. The clean-gas coupling itself remains reasonable: $\langle q\rangle$ times the impurity mean free path is about 1600 at 0.1 K. Further rates and local powers are in the numerical output.

## Calculated quantities

```
INPUTS (rough typical GaAs heterojunction values)
density 3.00e+11 cm^-2; mass 0.067 m_e; g 2
permittivity 12.9; mass density 5.30 g/cm^3
sound speeds: vl 5.20, vt 3.00 km/s
D 7.0 eV; h14 1.40e+09 V/m; mean layer distance 10.0 nm
SCALES
kF 0.1373 nm^-1; qs 0.1963 nm^-1; b 0.3000 nm^-1
EF 10.72 meV; vF 237.2 km/s
Bloch-Grueneisen temperature 2 hbar v kF/k: l 10.91 K, t 6.29 K
screening temperature hbar v qs/k: l 7.80 K, t 4.50 K
POWERS from direct golden-rule force, 2 to 4 mK
DP: screened 7.001, unscreened 5.000
PE: screened 5.001, unscreened 3.000
LIMITING COEFFICIENTS
DP rate/T^7 2.4426e+06 s^-1 K^-7
PE rate/T^5 4.7616e+07 s^-1 K^-5
FULL STATIC RATES: T(K), DP(1/s), power, full/limit; PE(1/s), power, full/limit
0.02 | 3.150e-06 7.01 1.007 | 1.537e-01 5.01 1.009
0.05 | 1.937e-03 7.01 1.015 | 1.513e+01 5.01 1.017
0.10 | 2.491e-01 7.00 1.020 | 4.840e+02 4.98 1.016
0.20 | 3.134e+01 6.94 1.002 | 1.492e+04 4.89 0.979
0.50 | 1.626e+04 6.67 0.852 | 1.169e+06 4.62 0.785
1.00 | 1.530e+06 6.28 0.626 | 2.320e+07 3.74 0.487
2.00 | 5.702e+07 3.97 0.182 | 1.794e+08 2.24 0.118
4.00 | 4.318e+08 2.09 0.011 | 6.182e+08 1.44 0.013
EXAMPLE at 0.10 K
total phonon rate 4.8425e+02 1/s; relaxation time 2.0651e-03 s
phonon-limited mobility 5.421e+13 cm^2/Vs
screened/unscreened rate: DP 5.142e-03, PE 6.057e-03
DP mean q 0.01816 nm^-1; first correction 4.20 %
NEGLECTED EFFECTS
displaced-distribution excess rate at 0.10 K: DP 0.495 %, PE transverse 0.559 %
dynamic/static screened rate: DP 0.99968, PE transverse 0.99989
rough cubic constants C11,C12,C44: 119, 54, 59 GPa
cubic/isotropic limiting rate: DP 2.653, PE 0.683
nonparabolic mass change 2EF/Eg, rough Eg 1.5 eV: 1.43 %
rough impurity mobility 1.0e+07 cm^2/Vs: rate 2.625e+09 1/s
impurity rate times kT/EF at 0.10 K: 2.110e+06 1/s
mean q times impurity mean free path: 1641
```
